# Elastic Energy of a Rigid Spherical Dopant in an Infinite Matrix

A dopant ion larger than the ion it replaces pushes its neighbours outward. In the simplest elastic picture the dopant is a rigid sphere of radius $r+d$, forced into a spherical cavity of radius $r$ in an infinite isotropic matrix of shear modulus $G$. For $|d|\ll r$ the matrix then stores the energy

$$E = 8\pi G r d^2 . \tag{1}$$

The bulk modulus $K$ of the matrix does not appear. The derivation shows why, and also where the energy sits and what changes when an assumption is given up.

## Assumptions and strains

The matrix is homogeneous, linearly elastic and free of stress before the dopant enters, with $G>0$ and $K>0$. It is at rest far from the dopant and touches it over the whole cavity wall. "Rigid" means that the dopant does not deform and therefore stores no energy. If $d$ is negative, the dopant is too small and the matrix must be pulled inward; equation (1) then holds if the matrix is bonded to the dopant. The algebra is valid in any consistent units. In atomic units, $G$ is in hartree per cubic bohr, $r$ and $d$ are in bohr, and $E$ is in hartree.

Let $R$ be the distance from the centre in the unstrained matrix. By symmetry we take the displacement to be radial, $u(R)$, positive outward. Two points at $R$ and $R+\mathrm{d}R$ on one radius change their separation by $u'\,\mathrm{d}R$. A circle of circumference $2\pi R$ becomes one of circumference $2\pi(R+u)$. The radial strain and the strain in each of the two tangential directions are therefore

$$e_R = u', \qquad e_t = \frac{u}{R}. \tag{2}$$

There are no shear strains along these axes. The relative change of volume, to first order, is the trace

$$T = e_R + 2e_t = u' + \frac{2u}{R} = \frac{1}{R^2}\frac{\mathrm{d}}{\mathrm{d}R}\left(R^2u\right). \tag{3}$$

## Energy density and equilibrium

An isotropic linear solid has the energy density $w = G\sum_{ij}e_{ij}^2+\tfrac12\lambda T^2$, with $\lambda = K-\tfrac23G$. For the strains (2) this is

$$w = G\left(e_R^2+2e_t^2\right)+\tfrac12\lambda T^2 . \tag{4}$$

Since $e_R^2+2e_t^2 = \tfrac13T^2+\tfrac23(e_R-e_t)^2$, it can also be written as

$$w = \tfrac12KT^2+\tfrac23G(e_R-e_t)^2 . \tag{5}$$

The first term is the cost of changing volume, the second the cost of changing shape. Neither is negative, so the energy is a convex functional of $u$, and a stationary state is a minimum.

The derivatives of (4) give the stresses. With

$$\sigma_R = 2Ge_R+\lambda T, \qquad \sigma_t = 2Ge_t+\lambda T, \tag{6}$$

we have $\partial w/\partial e_R=\sigma_R$ and $\partial w/\partial e_t=2\sigma_t$, where the factor 2 counts the two tangential directions. The total energy is $4\pi\int_r^\infty R^2w\,\mathrm{d}R$. Under a variation $\delta u$ that vanishes at the wall and far away, it changes by

$$\delta E = 4\pi\int_r^\infty\left(R^2\sigma_R\,\delta u'+2R\sigma_t\,\delta u\right)\mathrm{d}R
=4\pi\int_r^\infty\left[2R\sigma_t-(R^2\sigma_R)'\right]\delta u\,\mathrm{d}R , \tag{7}$$

where the first term was integrated by parts. This must vanish for every $\delta u$, so the bracket is zero. Dividing by $-R^2$ gives

$$\sigma_R'+\frac{2}{R}(\sigma_R-\sigma_t)=0 . \tag{8}$$

From (2) and (6), $\sigma_R'=2Gu''+\lambda T'$ and $\sigma_R-\sigma_t=2G(u'-u/R)$. Equation (8) becomes

$$2G\left(u''+\frac{2u'}{R}-\frac{2u}{R^2}\right)+\lambda T'=0 . \tag{9}$$

The bracket is $T'$, as differentiating (3) shows. Hence $(2G+\lambda)T'=0$. The prefactor equals $K+\tfrac43G$ and is positive, so $T$ is constant. Call the constant $3a$. Then (3) gives $(R^2u)'=3aR^2$, and one integration yields

$$u = aR+\frac{b}{R^2}. \tag{10}$$

The first term is a uniform dilation. The second is the field of a centre of expansion.

## The stored energy

Rest at infinity requires $a=0$. Contact requires $u(r)=d$, hence $b=r^2d$, and

$$u = d\,\frac{r^2}{R^2}. \tag{11}$$

With the abbreviation $\varepsilon(R)=dr^2/R^3$, the strains are

$$e_R=-2\varepsilon, \qquad e_t=\varepsilon, \qquad T=-2\varepsilon+2\varepsilon=0 . \tag{12}$$

For $d>0$ the matrix is compressed along the radius and stretched around it, and the two effects on the volume cancel. Equivalently, the volume pushed outward through a sphere of radius $R$ is $4\pi R^2u=4\pi r^2d$, the same at every $R$. No shell gains or loses volume, so $K$ has nothing to act on. This is why (1) contains the shear modulus alone.

Substituting (12) into (4) gives

$$w=G\left(4\varepsilon^2+2\varepsilon^2\right)=6G\varepsilon^2=\frac{6Gd^2r^4}{R^6}, \tag{13}$$

and the total energy is

$$E=4\pi\int_r^\infty R^2\,\frac{6Gd^2r^4}{R^6}\,\mathrm{d}R
=24\pi Gd^2r^4\int_r^\infty\frac{\mathrm{d}R}{R^4}
=24\pi Gd^2r^4\,\frac{1}{3r^3}=8\pi Grd^2 . \tag{14}$$

This is (1). The work done at the wall gives the same value. From (6) and (12), $\sigma_R(r)=-4Gd/r$, so the dopant presses on the matrix with

$$p=\frac{4Gd}{r}. \tag{15}$$

If the wall is moved out gradually, the pressure at displacement $s$ is $4Gs/r$, and the work is

$$\int_0^d4\pi r^2\,\frac{4Gs}{r}\,\mathrm{d}s=16\pi Gr\,\frac{d^2}{2}=8\pi Grd^2 . \tag{16}$$

Starting the integral (14) at $R$ instead of $r$ gives the energy stored beyond $R$, which is $E(r/R)^3$. The fraction stored between the wall and $R$ is thus

$$f(R)=1-\left(\frac rR\right)^3 . \tag{17}$$

Half the energy lies within $2^{1/3}r\approx1.26\,r$, and seven eighths within $2r$.

## What a neighbouring vacancy feels

The result $T=0$ bears on oxygen vacancies. Suppose that a vacancy acts as a small spherical region of radius $r'$, away from the dopant, whose surface moves outward by $d'$ in every direction. Let $\sigma_{ij}$ be the dopant's stress field and $n_i$ the outward normal of the region. The work done against this field is

$$W=-d'\oint n_i\sigma_{ij}n_j\,\mathrm{d}A
=-\frac{d'}{r'}\oint x_i\sigma_{ij}n_j\,\mathrm{d}A
=-\frac{d'}{r'}\int\sigma_{ii}\,\mathrm{d}V=0 . \tag{18}$$

Here $x_i=r'n_i$ is measured from the centre of the region. The divergence theorem was used together with the force balance $\partial_j\sigma_{ij}=0$, and the last step follows from $\sigma_{ii}=3KT=0$. To first order in $d'$, a dopant neither attracts nor repels a vacancy that relaxes equally in all directions. The argument assumes an infinite isotropic matrix and ignores the changes of stiffness at the vacancy and at the dopant. A rigid dopant resists being strained by the vacancy's own field. This adds a weak repulsion, proportional to $d'^2$ and falling off at large separation as the inverse sixth power of the distance. A vacancy softer than the matrix adds a weak attraction with the same fall-off, proportional to $d^2$. For comparable misfits the two terms are of similar size, so the sign of their sum is not fixed in general. Equation (18) says nothing about electric forces.

## A dopant that yields

Let the dopant now be an elastic ball of bulk modulus $K_i$, whose radius when free is $r+d_0$. After insertion its radius is $r+d$, with $d<d_0$. Inside the ball the solution (10) must stay finite at the centre, so $b=0$ and the strain is uniform. Relative to the free ball it is $(d-d_0)/r$ in every direction, to leading order. The shape does not change, and by (5) the ball stores

$$E_i=\frac{K_i}{2}\left[\frac{3(d-d_0)}{r}\right]^2\frac{4\pi r^3}{3}=6\pi K_ir(d_0-d)^2 . \tag{19}$$

The sum $8\pi Grd^2+E_i$ is smallest when $16\pi Grd=12\pi K_ir(d_0-d)$, which gives

$$d=\frac{3K_i}{3K_i+4G}\,d_0, \qquad d_0-d=\frac{4G}{3K_i+4G}\,d_0 . \tag{20}$$

Inserting both into the sum, we find

$$E_{\rm tot}=\frac{8\pi G\,(9K_i^2)+6\pi K_i\,(16G^2)}{(3K_i+4G)^2}\,rd_0^2
=8\pi Grd_0^2\,\frac{3K_i}{3K_i+4G}, \tag{21}$$

because the numerator equals $24\pi GK_i(3K_i+4G)$. For $K_i\gg G$ the factor tends to 1 and the rigid result returns. A soft dopant shrinks instead of straining the matrix, and the energy goes to zero with $K_i$.

## A matrix of finite size

Now let the matrix end at a free spherical surface of radius $S$. Both terms of (10) are needed. Since $T=3a$ and $2G+3\lambda=3K$, equation (6) gives

$$\sigma_R=2G\left(a-\frac{2b}{R^3}\right)+3\lambda a=3Ka-\frac{4Gb}{R^3}. \tag{22}$$

The condition $\sigma_R(S)=0$ fixes $a=4Gb/(3KS^3)$. With $x=(r/S)^3$, the displacement and the pressure at the wall are

$$d=\frac{b}{r^2}\left(1+\frac{4G}{3K}x\right), \qquad p=\frac{4Gb}{r^3}(1-x). \tag{23}$$

The energy is half of $4\pi r^2pd$, as in (16). Eliminating $b$ gives

$$E_S=8\pi Grd^2\,\frac{1-x}{1+4Gx/(3K)} . \tag{24}$$

A free surface lowers the energy. The bulk modulus now enters, because the surface relaxes by letting the whole matrix dilate. As $S\to\infty$ we have $x\to0$, and (1) is recovered.

## Finite displacement

Equation (1) is the leading term in $d/r$. The next term depends on how the linear law is continued to larger strains. Take the form (4), per unstrained volume, but measure strain in one of two ways: as the logarithm of the stretch $s$, or as the Green strain $(s^2-1)/2$. The field (11) has the stretches $1-2\varepsilon$ and $1+\varepsilon$. To second order the strains are

$$\text{logarithmic: } e_R=-2\varepsilon-2\varepsilon^2,\quad e_t=\varepsilon-\tfrac12\varepsilon^2;\qquad
\text{Green: } e_R=-2\varepsilon+2\varepsilon^2,\quad e_t=\varepsilon+\tfrac12\varepsilon^2 . \tag{25}$$

In the logarithmic case $e_R^2+2e_t^2=(4\varepsilon^2+8\varepsilon^3)+(2\varepsilon^2-2\varepsilon^3)=6\varepsilon^2+6\varepsilon^3$, up to fourth order. In the Green case the same steps give $6\varepsilon^2-6\varepsilon^3$. The trace is of order $\varepsilon^2$, so its square does not contribute at third order. Nor does the readjustment of the field: the quadratic energy is stationary at (11), so a change of $u$ of order $d^2$ alters the energy at order $d^4$. The relative shift is therefore

$$\frac{\Delta E}{E}=\pm\frac{\int_r^\infty\varepsilon^3R^2\,\mathrm{d}R}{\int_r^\infty\varepsilon^2R^2\,\mathrm{d}R}
=\pm\frac{d^3/6}{d^2r/3}=\pm\frac{d}{2r}, \tag{26}$$

with the plus sign for logarithmic and the minus sign for Green strain. The shear modulus at small strain does not determine even the sign of the correction.

## A cubic matrix

A cubic crystal has two shear moduli, $c'=(c_{11}-c_{12})/2$ and $c_{44}$. Along the cube axes, the energy of changing shape is

$$w_s=c'\left(\sum_ie_{ii}^2-\tfrac13T^2\right)+2c_{44}\sum_{i<j}e_{ij}^2 . \tag{27}$$

Suppose that the dopant is bonded to the matrix, so that the wall displacement is fixed. The field (11) satisfies this condition and can serve as a trial field. Its strain is $e_{ij}=\varepsilon(\delta_{ij}-3n_in_j)$, where $n_i$ is now the radial direction. Averaging over directions with $\langle n_i^4\rangle=\tfrac15$ gives

$$\Big\langle\sum_ie_{ii}^2\Big\rangle=\varepsilon^2\left(3-6+\tfrac{27}{5}\right)=\tfrac{12}{5}\varepsilon^2, \qquad
\Big\langle2\sum_{i<j}e_{ij}^2\Big\rangle=\left(6-\tfrac{12}{5}\right)\varepsilon^2=\tfrac{18}{5}\varepsilon^2 . \tag{28}$$

The mean density is $6\varepsilon^2(2c'+3c_{44})/5$. Comparison with (13) shows that the trial energy is (1) with $G$ replaced by the average $(2c'+3c_{44})/5$. The true field minimises the energy, so this is an upper bound. Replacing both moduli by the smaller one does not raise $w_s$ for any strain, and hence cannot raise the minimum. Therefore

$$8\pi\min(c',c_{44})\,rd^2\;\le\;E\;\le\;8\pi\,\frac{2c'+3c_{44}}{5}\,rd^2 . \tag{29}$$

## An oversized dopant in hafnia

Consider an yttrium-like dopant on a hafnium site of HfO$_2$, with rough typical values $G=90$ GPa, $r=0.21$ nm and $d=0.02$ nm. The cavity is taken as the shell of neighbouring oxygen ions, and $d$ is roughly the difference of the ionic radii. With $1\ \mathrm{GPa}=6.2415\ \mathrm{eV/nm^3}$, equation (1) gives

$$E=8\pi\,(90\times6.2415\ \mathrm{eV/nm^3})(0.21\ \mathrm{nm})(0.02\ \mathrm{nm})^2=1.19\ \mathrm{eV}, \tag{30}$$

or 114 kJ/mol. A numerical minimisation of the radial energy, with the displacements of 500 shells left free between $r$ and $60r$, gives 1.1859 eV against 1.1859 eV from the formula. The bulk modulus was 200 GPa; tripling it leaves the printed energy unchanged.

At the wall the radial strain is $-0.19$ and the tangential strain 0.095. The contact pressure (15) is $4\times90\times0.0952\approx34$ GPa. Half the energy lies within 0.265 nm of the centre and seven eighths within 0.42 nm. These are distances between neighbouring atoms, where a continuum has no firm basis. The energy is an estimate of scale.

The neglected effects can be sized one at a time, with the other inputs held fixed. The changes should not simply be added.

- **Dopant compressibility.** For a rough $K_i=150$ GPa, and 0.02 nm taken as the free misfit $d_0$, the factor in (21) is $450/(450+360)=0.556$. The energy falls to 0.66 eV.
- **Concentration.** With about 29 cation sites per nm$^3$ and 5 % of them doped, each dopant has a sphere of radius 0.548 nm. If its surface is treated as free, (24) gives a factor 0.913 and an energy of 1.08 eV. A film clamped by its electrodes is not free in this way. If the surface of the cell is held fixed instead, the factor is $[1+3Kx/(4G)]/(1-x)=1.16$ and the energy rises to 1.37 eV, so the sign of this correction depends on the boundary condition.
- **Film surfaces.** For a 10 nm film, a free sphere of radius 5 nm stands in for the two surfaces. The relative change is $-1.2\times10^{-4}$, negligible for a dopant at mid-film. A dopant close to a surface is not covered.
- **Finite strain.** Equation (26) predicts shifts of $\pm4.8$ %. Full minimisation gives 1.24 eV with logarithmic and 1.12 eV with Green strain, that is $+4.6$ % and $-5.7$ %. The differences from (26) come from higher orders in $d/r$.
- **Anisotropy.** For assumed cubic moduli $c'=120$ GPa and $c_{44}=70$ GPa, whose average is again 90 GPa, (29) confines the energy to between 0.92 and 1.19 eV.
- **Temperature.** If $G$ softens by a rough $10^{-4}$ per kelvin, heating from 300 K to an anneal at 900 K lowers the energy by 6 %, to 1.11 eV. This is still about 14 times the thermal energy of 0.078 eV.

The choice of $r$ matters more than any item in this list. Taking the cavity to be the size of the host ion, roughly 0.08 nm, gives 0.45 eV at the same $d$. The ratio $d/r$ is then 0.25, the radial strain at the wall is $-0.5$, and (26) alone gives shifts of $\pm12.5$ %, so the small-displacement formula is only a rough guide there. The model itself does not say which radius a crystal would choose.

Electric energies are of similar size. Yttrium has one positive charge fewer than hafnium, and an oxygen vacancy without trapped electrons carries an effective charge of $+2e$. At a separation of 0.21 nm and a rough relative permittivity of 20, their Coulomb attraction is 0.69 eV. A bulk permittivity is doubtful at such a distance, and the attraction varies inversely with it. Equation (18) does not cover this position, because a vacancy at 0.21 nm lies on the cavity wall and not wholly inside the matrix. For an isotropic vacancy farther out, (18) gives no first-order elastic interaction, but only in an isotropic matrix. In an anisotropic crystal the dopant's field has $T\neq0$, and the two defects interact in proportion to $dd'/R^3$, with a sign that depends on direction. With the cubic moduli assumed above and an assumed vacancy with $r'=0.14$ nm and $d'=0.02$ nm, both treated as point centres 0.42 nm apart, the interaction is about $+0.14$ eV along a cube axis and $-0.05$ eV along a body diagonal. The Coulomb attraction at that distance is 0.34 eV. Equation (18) therefore does not show that elasticity is absent from dopant–vacancy binding in hafnia.

The polar phase of ferroelectric hafnia is orthorhombic, so neither an isotropic nor a cubic matrix describes it fully. Of the assumptions sized here, those that move the result most are the rigidity of the dopant, since giving it up lowers the energy by 44 %, and the cavity radius, since the smaller choice lowers it by 62 %. The elastic energy is therefore known only in scale: about one electronvolt from (1) with the larger cavity, and 0.25 eV if the smaller cavity and the yielding dopant are combined. It is not a solution energy, which also contains bonding, charge compensation and the reference states of the dopant.

The scaling is more useful than the absolute value. For dopants in the same host, with $r$ and $G$ held fixed and the dopants taken as rigid, doubling the misfit quadruples the elastic energy as long as $d/r$ stays small. Dopants of different charge or bonding cannot be ranked by this rule alone. The numerical output lists the inputs and the main results.

## Calculated quantities

```
INPUTS (rough values, yttrium-like dopant in hafnia)
matrix shear modulus G = 90 GPa
matrix bulk modulus K = 200 GPa
cavity radius r = 0.21 nm
wall displacement d = 0.02 nm
conversion: 1 GPa = 6.2415 eV/nm^3
MAIN RESULT
ratio d/r = 0.0952
elastic energy, formula = 1.1859 eV
same energy per mole = 114.4 kJ/mol
elastic energy, direct minimisation = 1.1859 eV
minimisation with K three times larger = 1.1859 eV
radial strain at the wall = -0.1905
tangential strain at the wall = 0.0952
contact pressure, formula = 34.29 GPa
contact pressure, from energy slope = 34.29 GPa
radius holding half the energy = 0.265 nm
energy fraction within 2r = 0.875
NEGLECTED EFFECTS, EACH TAKEN ALONE
dopant bulk modulus (rough) = 150 GPa
compressible-dopant factor = 0.556
energy with compressible dopant = 0.659 eV
cation site density (rough) = 29 per nm^3
doped fraction of cation sites = 5 %
radius of cell per dopant = 0.548 nm
free-cell factor = 0.913
energy in free cell = 1.083 eV
film thickness = 10 nm
relative change, sphere of half thickness = -1.19e-04
finite strain, logarithmic law = 1.241 eV
finite strain, Green law = 1.118 eV
cubic shear modulus c' (assumed) = 120 GPa
cubic shear modulus c44 (assumed) = 70 GPa
averaged shear modulus = 90.0 GPa
anisotropic energy, lower bound = 0.922 eV
anisotropic energy, upper bound = 1.186 eV
temperature of use = 300 K
anneal temperature = 900 K
fractional softening of G (rough) = 1.0e-04 per K
energy at anneal temperature = 1.115 eV
thermal energy kT at anneal = 0.0776 eV
relative permittivity (rough) = 20
dopant-vacancy attraction at r = 0.686 eV
host-ion radius as cavity (rough) = 0.08 nm
ratio d/r for that cavity = 0.250
energy for that cavity = 0.452 eV
```
